PRESTRAIN FROM SURFACE STRESS AND THE EFFECTIVE MODULUS OF FILMS AND WIRES

Result to be derived. A free film of thickness t relaxes by ε₀ = −2f/(Mt). Its tangent modulus is M + (2/t)(S − 2fM₂/M). Surface stiffness S and bulk nonlinearity M₂ both enter at order 1/t. A square wire obeys a similar law, with an extra term from lateral stress.

1. PREMISES AND CONVENTIONS

• Reference state: the stress-free bulk crystal. Strains are engineering strains, i.e. change of length over reference length.
• Stresses are nominal: force over reference area, or over reference width for a surface. Tension is positive.
• Strain is homogeneous. Temperature is fixed. Each face keeps its atoms, including any hydrogen, while it is strained.
• Surface energy γ is counted per reference area. Its strain derivative is the surface stress.
• The bulk is elastically stable, and all energies are smooth functions of strain.
• t and d are the reference dimensions assigned to the bulk. Whatever force remains is assigned to the surfaces.
• "First order" means first order in 1/t or 1/d, with the material parameters held fixed.

The choice of t fixes the meaning of S. Let the total force per width be tσ + 2τ, with σ the bulk stress and τ the surface stress. Replacing t by t + δ at the same total force replaces 2τ by 2τ − δσ. Since σ = 0 at zero strain, f is unchanged, but 2S becomes 2S − Mδ. A value of S therefore belongs to a stated choice of t.

2. FREE FILM: RELAXATION

Take equal strain ε along both in-plane axes, equal response along both, and no traction on the two faces. The thickness is free to adjust. Write

σ(ε) = Mε + M₂ε² + O(ε³)   (bulk, biaxial)
τ(ε) = f + Sε + O(ε²)   (each surface)

A cut through the film crosses the bulk once and the surface layer twice. The force per reference width is

N(ε) = tσ(ε) + 2τ(ε).

Divide by t:

N/t = Mε + M₂ε² + (2/t)(f + Sε) + higher terms.

The free film has N = 0. At 1/t = 0 the root is ε = 0, where the slope is M > 0. By the implicit function theorem the root is then a smooth function of 1/t near zero. Its first-order part satisfies Mε₀ + 2f/t = 0, so

ε₀ = −2f/(Mt) + O(1/t²).

Positive f contracts the film. The terms M₂ε₀² and 2Sε₀/t are of order 1/t² and do not alter this result.

3. FREE FILM: TANGENT MODULUS

Define the tangent modulus in reference dimensions as M_t = (1/t) dN/dε, taken at ε₀. Differentiation gives

M_t = M + 2M₂ε₀ + 2S/t + O(1/t²).

A cubic bulk term M₃ε³ would add 3M₃ε₀², which is of order 1/t². A quadratic surface term would add a multiple of ε₀/t, which is of the same order. Insert ε₀:

2M₂ε₀ = −4fM₂/(Mt).

Hence

M_t = M + (2/t)(S − 2fM₂/M) + O(1/t²).

Check by a closed form. Keep just the terms written out in N/t above. The balance is then a quadratic equation,

M₂ε² + (M + 2S/t)ε + 2f/t = 0.

At a root the slope is 2M₂ε + M + 2S/t. On the branch that tends to ε = 0 this slope equals

√[(M + 2S/t)² − 8M₂f/t].

Its expansion to first order is M + 2S/t − 4fM₂/(Mt), as found.

Consequence: the 1/t coefficient of M_t fixes the combination S − 2fM₂/M. It yields S itself once f, M and M₂ are known.

4. WHAT M₂ CONTAINS

Third-order elastic constants are defined with the Green strain g = ε + ε²/2. For the biaxial path, with the thickness relaxed, write the bulk energy per reference volume as

w = Mg² + (2/3)Dg³ + O(g⁴).

D is linear in the third-order constants. Reason: the thickness strain minimises the energy, so an error of second order in it changes w at fourth order. The cubic part of w is therefore the cubic energy evaluated along the linear relaxation path.

Two equal stresses do work along two axes, so dw/dε = 2σ. With g² = ε² + ε³ + … and g³ = ε³ + …,

w = Mε² + (M + 2D/3)ε³ + …
σ = Mε + (3M/2 + D)ε² + …

Thus M₂ = D + 3M/2. The prestrain term becomes

−2fM₂/M = −2fD/M − 3f.

The first part carries third-order elasticity. The second is geometric and remains when D = 0.

5. SQUARE WIRE: ENERGY AND BALANCE

Axis z = [110]; side faces normal to x = [1-10] and y = [001]; side d. The strains are e along z, a along x, b along y. The planes normal to x, y and z are mirror planes of the diamond crystal class, so these stretches cause no shear stress.

Further premises: all four faces have the same γ, which treats its two in-plane axes alike. Edge energy is left out. It would be an energy per length, and dividing it by d² makes it a term of order 1/d².

For one face with axial strain e and transverse strain a:

γ(e,a) = γ₀ + f(e + a) + ½K₁(e² + a²) + K₂ea + cubic terms.

For equal strains this gives a surface stress f + (K₁ + K₂)ε, so S = K₁ + K₂ in the film notation.

The faces normal to y stretch by e and a; those normal to x stretch by e and b. Each pair has area 2d per unit length. The energy per reference volume is

u = W(e,a,b) + (2/d)[γ(e,a) + γ(e,b)].

Bulk stresses: s = ∂W/∂e, q_x = ∂W/∂a, q_y = ∂W/∂b.

Free sides require ∂u/∂a = ∂u/∂b = 0:

q_x = −(2/d)(f + K₁a + K₂e) + higher terms
q_y = −(2/d)(f + K₁b + K₂e) + higher terms

With a and b relaxed, the axial force F follows from

F/d² = ∂u/∂e = s + (2/d)[2f + 2K₁e + K₂(a + b)] + higher terms.

6. SQUARE WIRE: RELAXATION

Let E be the bulk Young modulus along z, and ν_x, ν_y the Poisson ratios for contraction along x and y under axial stress. The compliance matrix is symmetric, so linear elasticity gives

e = (s − ν_x q_x − ν_y q_y)/E.

For the free wire F = 0. To first order

s = −4f/d,   q_x = q_y = −2f/d.

The axial stress has four faces behind it; each lateral stress has two. With ν = (ν_x + ν_y)/2,

e₀ = [−4f/d + 2ν(2f/d)]/E = −4f(1 − ν)/(Ed).

For a cubic crystal along [110], ν is thus the mean of the two Poisson ratios.

7. SQUARE WIRE: TANGENT MODULUS

Express the bulk axial stress through e and the lateral stresses, to second order:

s = Ee + ν_x q_x + ν_y q_y + E₂e² + e(B_x q_x + B_y q_y) + terms quadratic in q.

E₂ is the nonlinear coefficient for pure axial stress. B_x and B_y state how lateral stress changes the axial slope. Let B = B_x + B_y.

Define E_t = (1/d²) dF/de at e₀, with the sides relaxed. Collect the first-order terms.

(i) Axial nonlinearity: 2E₂e₀ = −8E₂f(1 − ν)/(Ed).

(ii) Lateral prestress: B_x q_x + B_y q_y = −2Bf/d.

(iii) Surface stiffness. To leading order da/de = −ν_x and db/de = −ν_y. The axial surface term contributes

(2/d)[2K₁ − K₂(ν_x + ν_y)].

The lateral stresses change with e and contribute

ν_x dq_x/de + ν_y dq_y/de = (2/d)[K₁(ν_x² + ν_y²) − K₂(ν_x + ν_y)].

The sum of these two is 4K_w/d, with

K_w = K₁[1 + (ν_x² + ν_y²)/2] − K₂(ν_x + ν_y).

Terms quadratic in q have derivatives proportional to q dq/de, of order 1/d². The products e₀ dq/de are of that order too. Therefore

E_t = E + (4/d)[K_w − 2E₂f(1 − ν)/E − Bf/2] + O(1/d²).

The film formula has no counterpart of B, because its faces exert no stress along the thickness.

8. MODULUS IN RELAXED DIMENSIONS

Dividing by relaxed instead of reference dimensions also changes the modulus at first order.

Film: let the linear thickness strain be −κε₀. Force per relaxed width and strain per relaxed length each gain the factor 1/(1 + ε₀), which cancels in their ratio. The thickness factor remains:

M_rel = M_t/(1 − κε₀) = M + (2/t)(S − 2fM₂/M − κf) + O(1/t²).

Wire: the relaxed area is d²(1 + a₀)(1 + b₀), and the relaxed length carries the factor 1 + e₀. Hence

E_rel = E_t(1 + e₀)/[(1 + a₀)(1 + b₀)] = E_t + E(e₀ − a₀ − b₀) + O(1/d²).

A modulus and its surface correction must therefore use the same dimensions.

9. BULK CONSTANTS FOR THE [110] WIRE

In cubic axes the strains are ε₁₁ = ε₂₂ = (e + a)/2, ε₁₂ = (e − a)/2, ε₃₃ = b. With G = (C₁₁ + C₁₂)/2 the quadratic bulk energy is

W = ½G(e + a)² + ½C₄₄(e − a)² + ½C₁₁b² + C₁₂(e + a)b.

For pure axial stress, ∂W/∂b = 0 gives b = −(C₁₂/C₁₁)(e + a). Put H = G − C₁₂²/C₁₁. Then ∂W/∂a = 0 reads H(e + a) = C₄₄(e − a), so

ν_x = (H − C₄₄)/(H + C₄₄)
ν_y = 2C₁₂C₄₄/[C₁₁(H + C₄₄)]
E = 4HC₄₄/(H + C₄₄)

The last line follows from s = H(e + a) + C₄₄(e − a).

The relaxed strains of the free wire solve the linear system

(G + C₄₄)e₀ + (G − C₄₄)a₀ + C₁₂b₀ = −4f/d
(G − C₄₄)e₀ + (G + C₄₄)a₀ + C₁₂b₀ = −2f/d
C₁₂e₀ + C₁₂a₀ + C₁₁b₀ = −2f/d

10. ILLUSTRATION: Si [110] WIRE, BARE AND H-TERMINATED MODEL FACES

Compiled values (Oses 2018, temperature not stated): C₁₁ = 165.64 GPa, C₁₂ = 63.94 GPa, C₄₄ = 79.51 GPa. They give

E = 169.0 GPa, ν_x = 0.0625, ν_y = 0.362, ν = 0.212.

Side: d = 5 nm. The remaining inputs are assumed parameters of a model:

bulk: E₂ = −250 GPa, B = −2
bare faces: f = 1.5 N/m, K₁ = −10 N/m, K₂ = −4 N/m
H-terminated faces: f = 0.2 N/m, K₁ = −5 N/m, K₂ = −2 N/m

Evaluate the first-order formulas:

Quantity | bare | H-terminated
e₀ (%) | −0.560 | −0.0746
4K_w/d (GPa) | −7.18 | −3.59
2E₂e₀ (GPa) | 2.80 | 0.373
−2Bf/d (GPa) | 1.20 | 0.160
E_t (GPa) | 165.77 | 165.90
E_rel (GPa) | 165.26 | 165.83

The surface-stiffness terms of the two wires differ by 3.59 GPa, but their moduli E_t differ by 0.126 GPa. In this model the larger surface stress of the bare wire produces a larger prestrain, and the resulting bulk stiffening offsets most of its softer surface response. Nearly equal moduli therefore do not imply equal surface stiffness.